# Why Diffuse Gaussians Make Crystal Overlap Matrices Nearly Singular and Produce Ghosts: a numerical check

```python
# Near-singular overlap of Gaussian Bloch sums and noise-made ghost levels (atomic units).
# Simple cubic lattice a, normalized s Gaussians with exponents al,
# V(r) = -V0 sum_L exp(-beta |r-L|^2), vmin = min V.
# Under test: S(k) = sum_R e^{ikR} s(R) = (1/a^3) sum_G g(k+G) g(k+G)^T with
# g(q) = (2 pi/al)^(3/4) exp(-q^2/(4 al)); its lowest eigenvalue sigma (vector u) is
# exponentially small, while finite chains give a power law. Pairwise errors dH move a
# level to rho = u.(H+dH).u/sigma; Gram-form quadrature is not amplified by 1/sigma.
import numpy as np
import mpmath as mp
from math import factorial, comb
from scipy.linalg import eigh, eig
from scipy.special import ndtr
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
a, V0, beta = 8.0, 2.0, 0.5
al = np.array([0.02, 0.08, 0.32, 1.28])
nb = len(al)
kR = pi / a
norm2 = lambda M: np.linalg.norm(M, 2)
vt = lambda G: np.sqrt(pi / beta) / a * np.exp(-G**2 / (4 * beta))
Ls = a * np.arange(-16, 17)
vgrid = lambda x: np.exp(-beta * (x[:, None] - Ls)**2).sum(1)
vmin = -V0 * vgrid(np.array([0.0]))[0]**3
print(f"a = {a} bohr, V0 = {V0} Ha, beta = {beta} bohr^-2, vmin = {vmin:.6f} Ha")
print(f"exponents (bohr^-2) = {al.tolist()}, |k_R|^2 = {3*kR**2:.5f} bohr^-2")

def recip1(k):
    q = k + 2 * pi / a * np.arange(-16, 17)
    g = (2 * pi / al[:, None])**0.25 * np.exp(-q**2 / (4 * al[:, None]))
    return g @ g.T / a, (g * q**2 / 2) @ g.T / a, g @ vt(q[:, None] - q) @ g.T / a

def recip3(k):
    (sx, tx, vx), (sy, ty, vy), (sz, tz, vz) = [recip1(c) for c in k]
    return sx*sy*sz, tx*sy*sz + sx*ty*sz + sx*sy*tz, -V0 * vx*vy*vz

# real-space pair integrals for all lattice vectors
n1 = np.arange(-9, 10)
axes = [n1[:, None, None], n1[None, :, None], n1[None, None, :]]
R2 = a**2 * (axes[0]**2 + axes[1]**2 + axes[2]**2)
p = al[:, None] + al
red = al[:, None] * al / p
pref = (2 * np.sqrt(al[:, None] * al) / p)**1.5
ex = lambda M: M[:, :, None, None, None]
sR = ex(pref) * np.exp(-ex(red) * R2)
tR = sR * ex(red) * (3 - 2 * ex(red) * R2)
Nrm = (2 * al / pi)**0.75
KR = ex(np.outer(Nrm, Nrm)) * np.exp(-ex(red) * R2)
Pc = (al[None, :] / p)[:, :, None] * a * n1
gam = (p * beta / (p + beta))[:, :, None, None]
v1 = np.sqrt(pi / (p + beta))[:, :, None] * np.exp(-gam * (Pc[..., None] - Ls)**2).sum(-1)
vR = -V0 * KR * v1[:, :, :, None, None] * v1[:, :, None, :, None] * v1[:, :, None, None, :]
for k in ([0, 0, 0], [kR, kR, kR], [0.31, 0.07, -0.18]):
    ph = np.exp(1j * a * (k[0]*axes[0] + k[1]*axes[1] + k[2]*axes[2]))
    for real, rec in zip((sR, tR, vR), recip3(k)):
        assert np.abs((real * ph).sum((2, 3, 4)) - rec).max() < 1e-12
sign = (-1.0)**(axes[0] + axes[1] + axes[2])
S, T, V = recip3([kR] * 3)
H = T + V
sv, U = np.linalg.eigh(S)
sigma, u = sv[0], U[:, 0]
assert abs(np.linalg.eigvalsh((sR * sign).sum((2, 3, 4)))[0] / sigma - 1) < 1e-5
avg = np.mean([np.diag(recip1(k)[0]) for k in 2*pi/a*np.arange(32)/32], axis=0)
assert np.abs(avg - 1).max() < 1e-12

# one function: direct sum against leading-star law, next to the dimer
nn = np.arange(-16, 17)
def direct(x, y, alt):
    s1 = (np.exp(-x*y/(x+y) * (a*nn)**2) * (alt**np.abs(nn))).sum()
    return (2*np.sqrt(x*y)/(x+y))**1.5 * s1**3
print("alpha(bohr^-2)  dimer lmin  S(Gamma)  S(R) direct  S(R) leading star")
for x in (0.08, 0.04, 0.02, 0.01):
    lead = 8 / a**3 * (2*pi/x)**1.5 * np.exp(-3*pi**2 / (2*x*a**2))
    d = direct(x, x, -1.0)
    assert abs(d/lead - 1) < 2e-3
    print(f"  {x:.2f}  {1-np.exp(-x*a*a/2):.4f}  {direct(x,x,1.0):.4f}  {d:.5e}  {lead:.5e}")

# two functions: two-star formula
amp = lambda x, q2, mult: np.sqrt(mult/a**3) * (2*pi/x)**0.75 * np.exp(-q2/(4*x))
for name, x, y, alt, st in (("R", .02, .08, -1.0, ((3, 8), (11, 24))),
                            ("Gamma", .01, .02, 1.0, ((0, 1), (4, 6)))):
    M2 = np.array([[direct(c, d, alt) for d in (x, y)] for c in (x, y)])
    lam = np.linalg.eigvalsh(M2)[0]
    a1, a2, b1, b2 = [amp(c, s[0]*kR**2, s[1]) for s in st for c in (x, y)]
    est = (a1*b2 - a2*b1)**2 / (a1**2 + a2**2 + b1**2 + b2**2)
    assert abs(est/lam - 1) < 1e-2
    print(f"pair {x},{y} at {name}: a1,a2,b1,b2 = {a1:.4e} {a2:.4e} {b1:.4e} {b2:.4e}")
    atom = 1 - (2*np.sqrt(x*y)/(x+y))**1.5
    print(f"   lmin direct {lam:.4e}, two-star {est:.4e}, free atom {atom:.4f}")

# finite chain: power law
mp.mp.dps = 40
t = mp.mpf('1e-4')
for N in (2, 3, 4, 5):
    C = mp.matrix(N, N)
    for i in range(N):
        for j in range(N):
            C[i, j] = mp.exp(-t * (i-j)**2)
    E = mp.eigsy(C, eigvals_only=True)
    lam = min(E[i] for i in range(N))
    law = (2*t)**(N-1) * factorial(N-1) / comb(2*N-2, N-1)
    assert abs(lam/law - 1) < 5e-3
    print(f"chain N={N}, t={float(t):.0e}: lmin {float(lam):.5e}, power law {float(law):.5e}")

# clusters against the zone minimum
s1k = [recip1(k)[0] for k in np.linspace(0, kR, 9)]
zone = np.array([[[np.linalg.eigvalsh(x*y*z)[0] for z in s1k] for y in s1k] for x in s1k])
assert np.unravel_index(zone.argmin(), zone.shape) == (8, 8, 8)
def cluster(shape):
    pos = a * np.indices(shape).reshape(3, -1).T
    d2 = ((pos[:, None] - pos[None])**2).sum(-1)
    M = np.block([[pref[i, j]*np.exp(-red[i, j]*d2) for j in range(nb)] for i in range(nb)])
    return np.linalg.eigvalsh(M)[0]
cl = [cluster(s) for s in [(1, 1, 1), (2, 1, 1)] + [(L, L, L) for L in range(2, 7)]]
assert all(x > y for x, y in zip(cl, cl[1:])) and cl[-1] > zone.min()
print(f"lmin atom {cl[0]:.4e}, dimer {cl[1]:.4e}")
print("lmin cubes L=2..6: " + " ".join(f"{x:.3e}" for x in cl[2:]))
print(f"sigma at Gamma,X,M: {zone[0,0,0]:.3e} {zone[8,0,0]:.3e} {zone[8,8,0]:.3e}")
print("eigenvalues of S(R): " + " ".join(f"{x:.4e}" for x in sv))
print("u = " + " ".join(f"{x:.4e}" for x in u * np.sign(u[0])))

# clean levels and plane-wave solution of the same model
e0 = eigh(H, S, eigvals_only=True)
q = (2*np.arange(9) + 1) * kR
W = vt(q[:, None] - q) + vt(q[:, None] + q)
kin = 0.5 * (q[:, None, None]**2 + q[None, :, None]**2 + q[None, None, :]**2).ravel()
epw = np.linalg.eigvalsh(np.diag(kin) - V0*np.kron(W, np.kron(W, W)))[0]
assert vmin < epw < e0[0] < epw + 0.05
huu = u @ H @ u
print("clean levels (Ha): " + " ".join(f"{x:.6f}" for x in e0))
print(f"plane-wave level {epw:.6f} Ha; clean lowest {e0[0]*EV:.4f} eV")
print(f"u.H.u = {huu:.4e} Ha, eps_u = {huu/sigma:.4f} Ha")
mv, Wv = np.linalg.eigh(H - vmin*S)
m, m2, w = mv[0], mv[1], Wv[:, 0]
print(f"m = {m:.4e} Ha, m2 = {m2:.4e} Ha, |u.w| = {abs(u@w):.8f}")

# Gram-form quadrature
def gram(M):
    h = a / M
    x = h * np.arange(M)
    phi = (2*al[:, None]/pi)**0.25 * (np.exp(-al[:, None, None]*(x[:, None] - a*nn)**2)
                                      * (-1.0)**np.abs(nn)).sum(-1)
    return (h*phi @ phi.T)**3, -V0 * (h*(phi*vgrid(x)) @ phi.T)**3
Sg, Vg = gram(32)
assert np.abs(Sg - S).max() < 1e-12 and np.abs(Vg - V).max() < 1e-12
Sg, Vg = gram(10)
kappa = eigh(Sg, S, eigvals_only=True)[-1]
eg = eigh(T + Vg, S, eigvals_only=True)
dg = norm2(Vg - V)
assert kappa < 1.5 and eg[0] > kappa*vmin and abs(eg[0] - e0[0]) < 0.02
assert np.abs(eg - e0).max() < 1e-4 * dg / sigma
print(f"Gram h={a/10} bohr: |dH| {dg:.3e} Ha, |dH|/sigma {dg/sigma:.3e} Ha, kappa {kappa:.4f}")
print(f"   lowest {eg[0]:.6f} Ha, largest shift {np.abs(eg-e0).max():.3e} Ha")

# pairwise screened quadrature
h, imax = a/32, 14*32
xg = h * np.arange(-imax, imax + 1)
vx = vgrid(xg)
cum = {(i, j): np.concatenate([np.zeros((len(n1), 1)), np.cumsum(
       h*vx*np.exp(-p[i, j]*(xg - Pc[i, j][:, None])**2), axis=1)], axis=1)
       for i in range(nb) for j in range(i, nb)}
def screened(eps):
    out = np.zeros((nb, nb))
    for (i, j), C in cum.items():
        K = KR[i, j]
        keep = K > eps
        rc = np.sqrt(np.log(np.where(keep, K, eps) / eps) / p[i, j])
        val = -V0 * K * keep * sign
        for ax in axes:
            idx = ax - n1[0]
            cen = Pc[i, j][idx]
            lo = np.ceil((cen - rc)/h).astype(int) + imax
            hi = np.floor((cen + rc)/h).astype(int) + imax + 1
            val = val * (C[idx, hi] - C[idx, lo])
        out[i, j] = out[j, i] = val.sum()
    return out
assert np.abs(screened(1e-16) - V).max() < 1e-11
X = U / np.sqrt(sv)
rel, ghosts, ups, decided = [], [], 0, 0
print(f"screened h={h} bohr: eps, |dH|, u.dH.u, rho, lowest, highest (Ha)")
for n, eps in enumerate(10.0**(-5 - np.arange(57)/8)):
    dH = screened(eps) - V
    dn = norm2(dH)
    ev = eigh(H + dH, S, eigvals_only=True)
    assert np.abs(ev - e0).max() <= dn/sigma*(1 + 1e-6) + 1e-6
    rho = (huu + u @ dH @ u) / sigma
    Ht = X.T @ (H + dH) @ X
    rest = np.linalg.eigvalsh(Ht[1:, 1:])[0]
    if rho < rest:
        slack = 1e-6 * (1 + abs(rho))
        assert -slack <= rho - ev[0] <= Ht[1:, 0] @ Ht[1:, 0]/(rest - rho) + slack
    if rho < -50:
        rel.append(abs(ev[0]/rho - 1))
    if abs(w @ dH @ w + m) > 2*dn**2/m2 + 1e-3*m:
        decided += 1
        assert (ev[0] < vmin) == (w @ dH @ w < -m)
    if ev[0] < vmin:
        ghosts.append((eps, dH, ev[0], rho))
    ups += rho > 50
    if n % 8 == 0:
        print(f"  {eps:.0e} {dn:.3e} {u@dH@u:+.3e} {rho:+.4e} {ev[0]:+.6e} {ev[-1]:+.4e}")
assert len(rel) > 0 and np.median(rel) < 1e-2 and ups > 0 and decided > 40
print(f"scan of 57 eps: {len(ghosts)} below vmin, {ups} pushed above +50 Ha")
eps, dH, eb, rho = ghosts[-1]
print(f"smallest eps with ghost {eps:.3e}: |dH| {norm2(dH):.3e} Ha, w.dH.w {w@dH@w:.3e} Ha")
print(f"   rho {rho:.4f} Ha, lowest {eb:.4f} Ha = {eb*EV:.2f} eV")
eps, dH, eb, rho = min(ghosts, key=lambda g: g[2])
assert norm2(dH) < dg
print(f"deepest ghost eps {eps:.3e}: |dH| {norm2(dH):.3e} Ha, u.dH.u {u@dH@u:.4e} Ha")
print(f"   rho {rho:.5e} Ha, lowest {eb:.5e} Ha = {eb*EV:.4e} eV")

# canonical orthogonalization
Xc = X[:, sv > 1e-5]
assert Xc.shape[1] == nb - 1
c0 = np.linalg.eigvalsh(Xc.T @ H @ Xc)[0]
c1 = np.linalg.eigvalsh(Xc.T @ (H + dH) @ Xc)[0]
assert c0 >= e0[0] - 1e-9 and abs(c1 - c0) <= norm2(dH)/sv[1] and c1 > vmin
print(f"u dropped (threshold 1e-5): clean {c0:.6f} Ha, cost {c0-e0[0]:.3e} Ha")
print(f"   noisy {c1:.6f} Ha, shift {c1-c0:.3e} Ha, bound {norm2(dH)/sv[1]:.3e} Ha")

# random elementwise noise
rng = np.random.default_rng(1)
for f in (0.5, 1.0, 10.0):
    hits = 0
    for _ in range(4000):
        A = rng.normal(size=(nb, nb))
        hits += eigh(H + f*m*(A + A.T)/np.sqrt(2), S, eigvals_only=True)[0] < vmin
    pred = ndtr(-1/(np.sqrt(2)*f))
    assert abs(hits/4000 - pred) < 0.032   # four binomial standard deviations at p = 1/2
    print(f"eta = {f} m = {f*m:.3e} Ha: ghost fraction {hits/4000:.4f}, predicted {pred:.4f}")

# truncated overlap sums
best, neg = None, None
for eps in 10.0**(-4 - np.arange(33)/8):
    dS = -(sR * sign * (sR < eps)).sum((2, 3, 4))
    dn, ds = norm2(dS), u @ dS @ u
    lam = np.linalg.eigvalsh(S + dS)[0]
    assert -1e-14 <= sigma + ds - lam <= 2*dn**2/sv[1] + 1e-14
    if lam < 0:
        neg = (eps, lam, sigma + ds, dS)
    if best is None or ds/dn < best[0]:
        best = (ds/dn, dS, ds)
assert neg is not None and best[0] < 0
try:
    np.linalg.cholesky(S + neg[3])
    failed = False
except np.linalg.LinAlgError:
    failed = True
assert failed
print(f"S terms below {neg[0]:.3e} dropped: lmin {neg[1]:.4e}, first order {neg[2]:.4e}")
dS = best[1] * (-1.01*sigma/best[2])
pole = eig(H, S + dS, right=False).real.min()
est = huu / (sigma + u @ dS @ u)
assert pole < vmin and abs(pole/est - 1) < 0.05
print(f"dS scaled to sigma' = {sigma + u@dS@u:.4e}: lowest {pole:.3f} Ha, pole law {est:.3f} Ha")
print("no test failed")
```

Printed output:

```
a = 8.0 bohr, V0 = 2.0 Ha, beta = 0.5 bohr^-2, vmin = -2.000000 Ha
exponents (bohr^-2) = [0.02, 0.08, 0.32, 1.28], |k_R|^2 = 0.46264 bohr^-2
alpha(bohr^-2)  dimer lmin  S(Gamma)  S(R) direct  S(R) leading star
  0.08  0.9227  1.5395  6.04341e-01  6.03530e-01
  0.04  0.7220  3.8555  9.47300e-02  9.47299e-02
  0.02  0.4727  10.8757  8.25125e-04  8.25125e-04
  0.01  0.2739  30.7610  2.21330e-08  2.21330e-08
pair 0.02,0.08 at R: a1,a2,b1,b2 = 2.8725e-02 7.7687e-01 9.9874e-09 2.8482e-02
   lmin direct 1.1065e-06, two-star 1.1060e-06, free atom 0.2845
pair 0.01,0.02 at Gamma: a1,a2,b1,b2 = 5.5463e+00 3.2978e+00 2.7271e-06 3.6193e-03
   lmin direct 9.6689e-06, two-star 9.6688e-06, free atom 0.0845
chain N=2, t=1e-04: lmin 9.99950e-05, power law 1.00000e-04
chain N=3, t=1e-04: lmin 1.33324e-08, power law 1.33333e-08
chain N=4, t=1e-04: lmin 2.39978e-12, power law 2.40000e-12
chain N=5, t=1e-04: lmin 5.48509e-16, power law 5.48571e-16
lmin atom 8.8962e-02, dimer 7.7838e-02
lmin cubes L=2..6: 4.055e-02 1.115e-02 4.041e-03 1.903e-03 1.071e-03
sigma at Gamma,X,M: 3.758e-02 8.164e-03 3.015e-04
eigenvalues of S(R): 1.1499e-07 6.5721e-02 4.9897e-01 2.0403e+00
u = 9.9923e-01 -3.9088e-02 2.2344e-03 -3.9192e-04
clean levels (Ha): -0.386704 0.481289 1.254576 2.838815
plane-wave level -0.388845 Ha; clean lowest -10.5227 eV
u.H.u = 2.1600e-07 Ha, eps_u = 1.8784 Ha
m = 4.2917e-07 Ha, m2 = 2.1851e-01 Ha, |u.w| = 0.99999998
Gram h=0.8 bohr: |dH| 6.047e-02 Ha, |dH|/sigma 5.259e+05 Ha, kappa 1.0554
   lowest -0.389150 Ha, largest shift 1.856e-01 Ha
screened h=0.25 bohr: eps, |dH|, u.dH.u, rho, lowest, highest (Ha)
  1e-05 3.507e-03 -2.546e-03 -2.2141e+04 -2.214057e+04 +2.2178e+00
  1e-06 5.195e-04 -4.813e-04 -4.1839e+03 -4.183878e+03 +2.2100e+00
  1e-07 2.618e-04 +2.614e-04 +2.2753e+03 -3.856021e-01 +2.2753e+03
  1e-08 6.904e-06 -6.130e-06 -5.1433e+01 -5.144425e+01 +2.2212e+00
  1e-09 2.809e-06 +2.752e-06 +2.5814e+01 -3.856851e-01 +2.5840e+01
  1e-10 6.312e-08 +5.659e-08 +2.3705e+00 -3.864876e-01 +3.0719e+00
  1e-11 1.499e-08 -1.416e-08 +1.7552e+00 -3.867752e-01 +2.7923e+00
  1e-12 2.834e-09 -2.750e-09 +1.8545e+00 -3.867167e-01 +2.8294e+00
scan of 57 eps: 23 below vmin, 7 pushed above +50 Ha
smallest eps with ghost 1.778e-09: |dH| 1.344e-06 Ha, w.dH.w -1.330e-06 Ha
   rho -9.6864 Ha, lowest -9.7374 Ha = -264.97 eV
deepest ghost eps 7.499e-06: |dH| 5.356e-03 Ha, u.dH.u -4.8431e-03 Ha
   rho -4.21154e+04 Ha, lowest -4.21154e+04 Ha = -1.1460e+06 eV
u dropped (threshold 1e-5): clean -0.385600 Ha, cost 1.104e-03 Ha
   noisy -0.385480 Ha, shift 1.199e-04 Ha, bound 8.149e-02 Ha
eta = 0.5 m = 2.146e-07 Ha: ghost fraction 0.0815, predicted 0.0786
eta = 1.0 m = 4.292e-07 Ha: ghost fraction 0.2362, predicted 0.2398
eta = 10.0 m = 4.292e-06 Ha: ghost fraction 0.4885, predicted 0.4718
S terms below 7.499e-08 dropped: lmin -2.7701e-06, first order -2.7701e-06
dS scaled to sigma' = -1.1499e-09: lowest -187.499 Ha, pole law -187.837 Ha
no test failed
```
